# Why field-swept EPR areas follow g1²/g, not the transition probability alone: test program

```python
"""Field-swept EPR area of a spin-1/2 centre with an anisotropic g tensor.

Result under test: at fixed microwave frequency nu the area per spin of the
absorption line, integrated over field, is proportional to g1sq/g and not to
g1sq alone; a powder gives the orientation average <g1sq/g>.
  H = muB B.g.S ;  G = g g^T ;  n = direction of the static field
  g    = sqrt(n.G.n), the effective g value along n
  g1sq = 4 |<upper| m.g.S |lower>|^2 averaged over microwave directions m
         perpendicular to n
Energies are in GHz (divided by h), fields in mT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid

MUB = const.physical_constants["Bohr magneton"][0]
CONV = const.h * 1e9 / MUB * 1e3            # h/muB in mT per GHz
KT_GHZ = const.k / const.h * 1e-9           # k/h in GHz per K
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)


def gauss(x, sigma):
    return np.exp(-0.5 * (x / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))


def perpendicular_pair(n):
    helper = np.array([1.0, 0, 0]) if abs(n[0]) < 0.7 else np.array([0, 1.0, 0])
    a = np.cross(n, helper)
    a /= np.linalg.norm(a)
    return a, np.cross(n, a)


def g_and_g1sq(gt, n):
    """Derived formulas for g and g1sq; n has shape (..., 3)."""
    G = gt @ gt.T
    Gn = n @ G
    gsq = np.sum(n * Gn, axis=-1)
    return np.sqrt(gsq), 0.5 * (np.trace(G) - np.sum(Gn**2, axis=-1) / gsq)


def powder_average(gvals, power):
    """Average of g1sq * g**power over the sphere, by quadrature."""
    x, w = np.polynomial.legendre.leggauss(80)
    phi = np.arange(160) * 2 * np.pi / 160
    c, p = np.meshgrid(x, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    n = np.stack([s * np.cos(p), s * np.sin(p), c], axis=-1)
    g, g1 = g_and_g1sq(np.diag(gvals), n)
    return np.sum(0.5 * w * np.mean(g1 * g**power, axis=1))


# --- transition probability: diagonalization against the trace formula
rng = np.random.default_rng(4)
for _ in range(20):
    gt = np.diag([1.5, 2.2, 3.0]) + 0.3 * rng.normal(size=(3, 3))
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    e, v = np.linalg.eigh(np.einsum("i,ij,jab->ab", n, gt, SPIN))
    a, b = perpendicular_pair(n)
    probs = []
    for chi in np.arange(12) * np.pi / 12:
        m = np.cos(chi) * a + np.sin(chi) * b
        op = np.einsum("i,ij,jab->ab", m, gt, SPIN)
        probs.append(4 * abs(v[:, 1].conj() @ op @ v[:, 0]) ** 2)
    g, g1 = g_and_g1sq(gt, n)
    assert abs(e[1] - e[0] - g) < 1e-10
    assert abs(np.mean(probs) - g1) < 1e-10

# --- single lines: two broadening mechanisms, same area h/(g muB)
NU, SIG_NU, SIG_B = 9.5, 0.1, 3.0
print(f"microwave frequency             {NU:.2f} GHz")
print(f"h/muB                           {CONV:.4f} mT/GHz")
print(f"rms frequency width             {SIG_NU*1e3:.0f} MHz")
print(f"rms spread of local fields      {SIG_B:.1f} mT")
offsets = np.arange(-18, 18.001, 0.05)
packet = 0.01
shape_data = {}
for g in (1.5, 3.0):
    centre = CONV * NU / g
    field = centre + np.arange(-35, 35.001, 0.05)
    line_nu = gauss(NU - g * field / CONV, SIG_NU)
    shifted = g * (field[:, None] + offsets[None, :]) / CONV
    line_b = trapezoid(gauss(NU - shifted, packet) * gauss(offsets, SIG_B),
                       offsets, axis=1)
    for name, line in (("frequency", line_nu), ("field", line_b)):
        area = trapezoid(line, field)
        width = np.sqrt(trapezoid(line * (field - centre) ** 2, field) / area)
        assert abs(area * g / CONV - 1) < 1e-4
        shape_data[name, g] = (line.max(), width)
        print(f"g={g:.1f}, {name} broadening: height {line.max():.3f} /GHz, "
              f"rms width {width:.3f} mT, area {area:.3f} mT/GHz")
f_lo, f_hi = shape_data["frequency", 1.5], shape_data["frequency", 3.0]
b_lo, b_hi = shape_data["field", 1.5], shape_data["field", 3.0]
assert abs(f_lo[0] / f_hi[0] - 1) < 1e-3 and abs(f_lo[1] / f_hi[1] - 2) < 1e-3
# the finite packet width (10 MHz) perturbs the pure field-spread limit
assert abs(b_lo[0] / b_hi[0] - 2) < 0.03 and abs(b_lo[1] / b_hi[1] - 1) < 0.03


# --- full powder spectra from diagonalization and Boltzmann populations
def powder_spectra(gpar, gperp, field, temps, n_orient):
    gt = np.diag([gperp, gperp, gpar])
    x, w = np.polynomial.legendre.leggauss(n_orient)
    total = np.zeros((len(temps), field.size))
    for c, weight in zip(0.5 * (x + 1), 0.5 * w):
        s = np.sqrt(1 - c * c)
        n = np.array([s * np.cos(0.3), s * np.sin(0.3), c])
        ham = np.einsum("i,ij,jab->ab", n, gt, SPIN)
        e, v = np.linalg.eigh(field[:, None, None] / CONV * ham)
        strength = 0.0
        for m in perpendicular_pair(n):
            op = np.einsum("i,ij,jab->ab", m, gt, SPIN)
            el = np.einsum("ka,ab,kb->k", v[:, :, 1].conj(), op, v[:, :, 0])
            strength = strength + 2 * abs(el) ** 2
        gap = e[:, 1] - e[:, 0]
        for i, temp in enumerate(temps):
            boltz = np.exp(-gap / (KT_GHZ * temp))
            polar = (1 - boltz) / (1 + boltz)
            total[i] += weight * polar * strength * gauss(NU - gap, SIG_NU)
    return total


GPAR, GPERP, GREF = 1.5, 3.0, 2.0
TEMPS = (100.0, 0.3)
field = np.arange(190, 510.001, 0.2)
sample = powder_spectra(GPAR, GPERP, field, TEMPS, 200)
reference = powder_spectra(GREF, GREF, field, TEMPS, 4)

# closed axial formula for <g1sq/g>, against sphere quadrature
root = np.sqrt(GPERP**2 - GPAR**2)
J = np.arcsin(root / GPERP) / root
w_closed = 0.5 * GPERP**2 * J + 0.5 * GPAR
gvals = (GPERP, GPERP, GPAR)
w_right = powder_average(gvals, -1)
w_prob = powder_average(gvals, 0)
w_twice = powder_average(gvals, -2)
assert abs(w_closed - w_right) < 1e-8


def double_integral(spectrum):
    derivative = np.gradient(spectrum, field)
    return trapezoid(cumulative_trapezoid(derivative, field, initial=0), field)


print(f"sample g_perp, g_par; reference g   {GPERP:.1f}, {GPAR:.1f}; {GREF:.1f}")
print(f"field at perpendicular edge     {CONV*NU/GPERP:.2f} mT")
print(f"field at parallel edge          {CONV*NU/GPAR:.2f} mT")
print(f"field of reference line         {CONV*NU/GREF:.2f} mT")
for i, temp in enumerate(TEMPS):
    area_x, area_r = double_integral(sample[i]), double_integral(reference[i])
    polar = np.tanh(NU / (2 * KT_GHZ * temp))
    # tolerance covers the curvature of tanh across the finite line width
    assert abs(area_x / (polar * CONV * w_closed) - 1) < 1e-3
    assert abs(area_r / (polar * CONV * GREF) - 1) < 1e-3
    ratio = area_x / area_r
    print(f"T={temp:.1f} K: polarization at resonance {polar:.6f}, "
          f"area ratio sample/reference {ratio:.4f}")
    if i == 0:
        raw = ratio

n_right = raw * GREF / w_closed
n_prob = raw * GREF**2 / w_prob
n_twice = raw * 1.0 / w_twice
g_hat = w_prob / w_right
assert abs(n_right - 1) < 1e-3
assert abs(n_prob - GREF / g_hat) < 1e-3
assert abs(n_prob - 1) > 0.1 and abs(n_twice - 1) > 0.1
print(f"J = average of 1/g              {J:.5f}")
print(f"<g1sq/g>  (correct weight)      {w_closed:.4f}")
print(f"<g1sq>    (probability alone)   {w_prob:.4f}")
print(f"<g1sq/g^2> (factor used twice)  {w_twice:.4f}")
print(f"g_hat = <g1sq>/<g1sq/g>         {g_hat:.4f}")
print("spins in sample per spin in reference (true value 1):")
print(f"  correct weight                {n_right:.4f}")
print(f"  probability alone             {n_prob:.4f}")
print(f"  factor used twice             {n_twice:.4f}")
print(f"  no g correction at all        {raw:.4f}")

# --- weights of single orientations at the two edges of the pattern
edge_dirs = np.array([[0.0, 0, 1], [1.0, 0, 0]])
g_edge, g1_edge = g_and_g1sq(np.diag(gvals), edge_dirs)
axial = 0.5 * GPERP**2 * (1 + GPAR**2 / g_edge**2)
assert np.allclose(axial, g1_edge)
for name, g, g1 in zip(("parallel", "perpendicular"), g_edge, g1_edge):
    print(f"{name} edge: g1sq {g1:.4f}, g1sq/g {g1/g:.4f}")
print(f"parallel/perpendicular weight: g1sq {g1_edge[0]/g1_edge[1]:.3f}, "
      f"g1sq/g {g1_edge[0]/g_edge[0]/(g1_edge[1]/g_edge[1]):.3f}")

# --- rhombic approximation against quadrature
for trial in ((3.0, 3.0, 1.5), (2.0, 2.1, 2.3), (1.0, 2.0, 4.0)):
    t = np.array(trial)
    approx = 2 / 3 * np.sqrt(np.mean(t**2)) + t.sum() / 9
    exact = powder_average(trial, -1)
    assert abs(approx / exact - 1) < 0.02
    print(f"g={trial}: quadrature {exact:.4f}, approximation {approx:.4f}, "
          f"error {100*(approx/exact-1):.2f} %")

# --- nonlinear splitting: S=1, field along z, rhombic term E, gap 2E at B=0
D, E, G1 = 30.0, 2.0, 2.0
sz = np.diag([1.0, 0, -1.0])
sp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
rhombic = 0.5 * (sp @ sp + sp.T @ sp.T)      # Sx^2 - Sy^2
b_grid = np.arange(100, 210.001, 0.05)
hams = D * sz @ sz + E * rhombic + (G1 * b_grid / CONV)[:, None, None] * sz
levels = np.linalg.eigvalsh(hams)
area = trapezoid(gauss(NU - (levels[:, 2] - levels[:, 1]), 0.05), b_grid)
linear_rule = CONV / (2 * G1)
enhancement = NU / np.sqrt(NU**2 - (2 * E) ** 2)
assert abs(area / (linear_rule * enhancement) - 1) < 1e-3
print(f"S=1 doublet: D {D:.0f} GHz, E {E:.0f} GHz, g {G1:.1f}, "
      f"zero-field gap {2*E:.1f} GHz, g_eff {2*G1:.1f}")
print(f"  field area {area:.4f} mT/GHz, 1/g_eff rule {linear_rule:.4f} mT/GHz")
print(f"  ratio {area/linear_rule:.4f}, predicted {enhancement:.4f}")

print("tests ok")
```

Running it gives:

```
microwave frequency             9.50 GHz
h/muB                           71.4477 mT/GHz
rms frequency width             100 MHz
rms spread of local fields      3.0 mT
g=1.5, frequency broadening: height 3.989 /GHz, rms width 4.763 mT, area 47.632 mT/GHz
g=1.5, field broadening: height 6.256 /GHz, rms width 3.038 mT, area 47.632 mT/GHz
g=3.0, frequency broadening: height 3.989 /GHz, rms width 2.382 mT, area 23.816 mT/GHz
g=3.0, field broadening: height 3.157 /GHz, rms width 3.009 mT, area 23.816 mT/GHz
sample g_perp, g_par; reference g   3.0, 1.5; 2.0
field at perpendicular edge     226.25 mT
field at parallel edge          452.50 mT
field of reference line         339.38 mT
T=100.0 K: polarization at resonance 0.002280, area ratio sample/reference 1.2819
T=0.3 K: polarization at resonance 0.641006, area ratio sample/reference 1.2819
J = average of 1/g              0.40307
<g1sq/g>  (correct weight)      2.5638
<g1sq>    (probability alone)   6.2108
<g1sq/g^2> (factor used twice)  1.1054
g_hat = <g1sq>/<g1sq/g>         2.4225
spins in sample per spin in reference (true value 1):
  correct weight                1.0000
  probability alone             0.8256
  factor used twice             1.1597
  no g correction at all        1.2819
parallel edge: g1sq 9.0000, g1sq/g 6.0000
perpendicular edge: g1sq 5.6250, g1sq/g 1.8750
parallel/perpendicular weight: g1sq 1.600, g1sq/g 3.200
g=(3.0, 3.0, 1.5): quadrature 2.5638, approximation 2.5654, error 0.06 %
g=(2.0, 2.1, 2.3): quadrature 2.1355, approximation 2.1358, error 0.01 %
g=(1.0, 2.0, 4.0): quadrature 2.5257, approximation 2.5416, error 0.63 %
S=1 doublet: D 30 GHz, E 2 GHz, g 2.0, zero-field gap 4.0 GHz, g_eff 4.0
  field area 19.6929 mT/GHz, 1/g_eff rule 17.8619 mT/GHz
  ratio 1.1025, predicted 1.1025
tests ok
```
